# Thickness of an epitaxial film from its X-ray diffraction fringes

## Problem

A flat crystalline film of uniform thickness $t$ is illuminated by a parallel X-ray beam of wavelength $\lambda=0.15406$ nm. The reflection is symmetric: the reflecting planes lie parallel to the surface, and the beam enters and leaves at the same angle $\theta$ to them. The main peak lies at the Bragg angle $\theta_B=34.56^\circ$ and is flanked by weak fringes. Neighbouring minima on the same side of the peak are $\Delta\theta=0.050^\circ$ apart.

Both angles are read on the $\theta$ scale, not on the scale of the detector angle $2\theta$. This has to be stated, because the result depends on it.

(a) Find how the fringe period depends on the film thickness.

(b) Show that the film is about 107 nm thick, and find the uncertainty due to the rounding of $\Delta\theta$ to $0.001^\circ$.

(c) Estimate how far refraction, multiple reflection and the substrate change the answer.

## Hints

1. Treat the film as $N$ equal planes a distance $d$ apart. What phase does the wave gain on its way down to the next plane and back?
2. The waves from the planes form a geometric series. Look for the angles at which its sum vanishes.
3. The zeros are evenly spaced in $\sin\theta$, not in $\theta$. Turn a difference of sines into a product.
4. An angle that replaces its own sine must be in radians.

## Solution

### (a) The fringe period

**Phase step.** The wave number is $k=2\pi/\lambda$, and its component normal to the planes is $k\sin\theta$. Going down by $d$ adds the phase $kd\sin\theta$, and coming back up adds the same amount. The component along the planes is unchanged by the reflection and adds no phase difference. Successive planes therefore differ in phase by

$$x=2kd\sin\theta=\frac{4\pi d\sin\theta}{\lambda}.$$

The waves from all planes agree in phase when $x=2\pi$. This is the Bragg condition in first order, $\sin\theta_B=\lambda/(2d)$.

**Sum over the planes.** Suppose that each plane scatters the incident wave once, weakly, and with the same strength. In units of the amplitude from one plane, the total is

$$A=\sum_{n=0}^{N-1}e^{inx}=\frac{1-e^{iNx}}{1-e^{ix}}.$$

For any real $\alpha$, $|1-e^{i\alpha}|^2=2-2\cos\alpha=4\sin^2(\alpha/2)$. Applied to numerator and denominator, this gives

$$I=|A|^2=\frac{\sin^2(Nx/2)}{\sin^2(x/2)}.$$

At $x=2\pi$ both sines vanish and the ratio tends to $N^2$, the main peak.

**Minima.** The intensity is zero where the numerator vanishes and the denominator does not. Near the main peak these points are

$$\frac{Nx_m}{2}=(N+m)\pi,\qquad m=\pm1,\pm2,\dots$$

The value $m=0$ is missing because it is the peak itself. Inserting $x_m=4\pi d\sin\theta_m/\lambda$ and solving for the sine,

$$\sin\theta_m=\frac{\lambda}{2d}\left(1+\frac mN\right)=\sin\theta_B+\frac{m\lambda}{2t},\qquad t=Nd.$$

The plane distance sets the position of the peak, and the total thickness sets the distance between the minima. For two neighbouring minima on the same side,

$$\sin\theta_{m+1}-\sin\theta_m=\frac{\lambda}{2t}.$$

The minima $m=-1$ and $m=+1$, which enclose the main peak, are two steps apart. Taking their distance for one period would halve the thickness.

**From sines to angles.** With $\sin a-\sin b=2\cos\frac{a+b}{2}\sin\frac{a-b}{2}$ and the midpoint $\theta_{\rm mid}$ of the two minima,

$$2\cos\theta_{\rm mid}\,\sin\frac{\Delta\theta}{2}=\frac{\lambda}{2t}
\quad\Rightarrow\quad
t=\frac{\lambda}{4\cos\theta_{\rm mid}\sin(\Delta\theta/2)}.$$

For a small period, $\sin(\Delta\theta/2)\approx\Delta\theta/2$. The relative error of this step is $\Delta\theta^2/24$, about $3\times10^{-8}$ here. If the midpoint is also close to the Bragg angle,

$$\boxed{t=\frac{\lambda}{2\,\Delta\theta\cos\theta_B}}\qquad(\Delta\theta\text{ in radians}).$$

**Which angle belongs in the cosine.** If $\theta_{\rm mid}$ differs from $\theta_B$ by a small $\epsilon$, the cosine changes by the fraction $-\epsilon\tan\theta_B$. With $\tan\theta_B=0.689$, fringes centred $0.15^\circ$ from the peak give an error of about 0.2 per cent in $t$ if $\theta_B$ is used.

The linear error cancels when both sides are used. Take the minima $m=-M$ and $m=M$, which are $2M$ periods apart, and let $\Delta\theta$ be the mean period. The sum of their sines is $2\sin\theta_B$, and it also equals $2\sin\theta_{\rm mid}\cos(M\Delta\theta)$. Hence

$$\sin\theta_{\rm mid}=\frac{\sin\theta_B}{\cos(M\Delta\theta)},$$

so the midpoint differs from $\theta_B$ only in second order in $M\Delta\theta$.

### (b) The thickness

The period in radians is

$$\Delta\theta=0.050\times\frac{\pi}{180}=8.7266\times10^{-4}.$$

With $\cos34.56^\circ=0.82353$,

$$t=\frac{0.15406\ \text{nm}}{2\times8.7266\times10^{-4}\times0.82353}
=\frac{0.15406\ \text{nm}}{1.4373\times10^{-3}}=107.2\ \text{nm}.$$

A spacing quoted as $0.050^\circ$ may lie anywhere between $0.0495^\circ$ and $0.0505^\circ$. Since $t\propto1/\Delta\theta$, the thickness lies between 108.3 and 106.1 nm. The data thus support $t=107\pm1$ nm, and further digits below serve only to compare calculations.

The formula can be tested by adding the waves numerically. Bragg's law gives $d=0.13579$ nm, and the nearest whole number of planes is 789, so the film put in is 107.14 nm thick. The five minima found on each side of the peak have a mean period of $0.05002^\circ$, and the formula returns 107.14 nm. This and the other computed values are listed in the numerical output.

### (c) What the simple sum leaves out

**Refraction.** The refractive index for X-rays is slightly below one, $n=1-\delta$. For electrons that respond as if free, $n^2=1-n_e e^2/(\varepsilon_0 m\omega^2)$, where $n_e$ is the electron density. With the classical electron radius $r_e=e^2/(4\pi\varepsilon_0mc^2)$ and $\omega=2\pi c/\lambda$, the subtracted term is $r_e\lambda^2n_e/\pi$. As $n^2\approx1-2\delta$,

$$\delta=\frac{r_e\lambda^2n_e}{2\pi}.$$

As a model value, take 256 electrons in a cube of edge 0.565 nm, which is roughly the cubic cell of GaAs with its four Ga atoms (31 electrons each) and four As atoms (33 each). This makes 1419 electrons per nm³ and gives $\delta=1.51\times10^{-5}$.

The wave-vector component along the surface, $k\cos\theta$, is the same inside and outside. The squared normal component inside is therefore $k^2(1-2\delta)-k^2\cos^2\theta=k^2(\sin^2\theta-2\delta)$. In the phase step, $\sin\theta$ is replaced by

$$S=\sqrt{\sin^2\theta-2\delta}.$$

The peak now needs $\sin^2\theta=\sin^2\theta_B+2\delta$. To first order this shifts it upwards by $\delta/(\sin\theta_B\cos\theta_B)$, or $0.00185^\circ$. The fringe period depends on $dS/d\theta=\cos\theta\,(\sin\theta/S)$, which exceeds $\cos\theta$ by the fraction $\delta/\sin^2\theta\approx5\times10^{-5}$. Refraction moves the whole pattern by a few per cent of a period but hardly changes the period.

**Multiple reflection.** A wave reflected by one plane can be reflected again by another. A plane-by-plane calculation that keeps these paths and refraction, with the same electron density and all electrons scattering in phase, gives a peak reflectivity of 0.013. The in-phase assumption overstates the reflection, because waves from electrons at different depths within a layer partly cancel. The minima still return 107.14 nm, and the peak shift is $0.00183^\circ$, close to the estimate above.

The reflected amplitude is $\sqrt{0.0134}\approx0.12$ and at first grows in proportion to $N$. Continued in this proportion, it would reach one at a thickness of about 0.9 micrometres. The growth must slow down before that, because no more can be reflected than arrives, so the single-scattering sum is no longer justified near the peak of such a thick film.

**Substrate.** Let the film lie on a thick crystal with phase step $y$ per plane and equal scattering strength. Its wave starts below the film and carries the extra phase $Nx$. With a vanishingly small absorption to make the series converge, the total amplitude is

$$A=\frac{1-e^{iNx}}{1-e^{ix}}+\frac{e^{iNx}}{1-e^{iy}}.$$

This has the form $a+b\,e^{iNx}$. Away from the two peaks, $a$ and $b$ vary slowly compared with $e^{iNx}$, so the period is still set mainly by $Nx$. The minima are no longer zeros.

Near the peaks, $1/(1-e^{ix})\approx i/(x-2\pi)$, and likewise for $y$. This gives $b/a\approx(x-y)/(y-2\pi)$, which changes sign at the substrate peak. On the side of the substrate peak where the film peak lies, the minima shift only slightly. Beyond the substrate peak they lie about half a period away from those of the isolated film. Minima from opposite sides of the substrate peak should therefore not be combined into one period.

These statements rest on equal scattering strength. If each substrate plane scatters $f$ times as strongly as a film plane, $b/a\approx f\,(x-2\pi)/(y-2\pi)-1$. Let the substrate peak lie $m_s$ periods above the film peak, so that $(x-2\pi)/(y-2\pi)\approx m/(m-m_s)$ at order $m$. Then $b/a$ also passes through zero at $m=-m_s/(f-1)$. For $f>1$ this lies on the side away from the substrate peak. The fringes fade near that order, and beyond it the minima are again displaced by about half a period. With $m_s=4$ and $f=2$ this happens near $m=-4$.

For a substrate whose plane distance is smaller by a chosen 0.5 per cent, the substrate peak lies about $0.20^\circ$ above the film peak. Five minima on the opposite side, evaluated with their own midpoint angle, give 107.16 nm instead of 107.14 nm.

**Comparison with a real case.** The model film borrows only its electron density from GaAs. In the model cell used above, the 004 planes are a quarter of the cube edge apart, which puts their Bragg angle at $33.0^\circ$ for this wavelength, not at $34.56^\circ$. The given angle matches the 004 reflection of silicon (cube edge 0.543 nm, 112 electrons per cell), for which the same formula gives $\delta\approx7.4\times10^{-6}$, about half the model value. An epitaxial film breaks the assumption of an isolated film, since it has a substrate. In the single-scattering sum with the chosen difference of 0.5 per cent, this moves the thickness found from the five minima on the side away from the substrate peak by 0.02 nm, far less than the rounding of the spacing does. The shift depends on the difference in plane distance and on the relative scattering strength, here taken equal, so this value does not carry over to other substrates. If the substrate scatters more strongly than the film, the half-period displacement found above can fall among the counted minima and change the thickness by about ten per cent. Minima close to the substrate peak can be affected more strongly.

Uneven thickness makes the fringes less visible. The distance of minimum $m$ from the peak is proportional to $m/t$, so a thickness change $\delta t$ moves it by about $m\,\delta t/t$ periods. If the illuminated area contains thicknesses spread evenly over a range $t/m$, the fringes near order $m$ are averaged out. For $m=5$ this range is about 21 nm.

A spread of wavelengths also blurs the fringes. Differentiating $\lambda=2d\sin\theta$ at fixed $d$ and dividing by $\lambda$ gives $\delta\theta=\tan\theta\,\delta\lambda/\lambda$. A chosen relative spread of $10^{-4}$ blurs the angle by $0.0039^\circ$, about 8 per cent of a period, so with a beam this narrow the fringes remain resolved. Such a spread needs a monochromator. The given wavelength is that of the copper $K\alpha_1$ line, whose natural relative width of about $3\times10^{-4}$ blurs the angle by roughly a quarter of a period. The $K\alpha_2$ line, longer by a fraction $2.5\times10^{-3}$, would add a second main peak about $0.098^\circ$ higher, two periods from the first.

## Variation 1: the detector scale

*The spacing of $0.050^\circ$ was read from a plot against $2\theta$, while $34.56^\circ$ is still the angle $\theta_B$. How thick is the film? What if $34.56^\circ$ is also a value of $2\theta$?*

A step of $0.050^\circ$ in $2\theta$ is a step of $0.025^\circ$ in $\theta$. At fixed $\theta_B$ the thickness doubles, to 214.4 nm. As a test, the waves from $2\times789$ planes were added, and the minima had a period of $0.05002^\circ$ on the $2\theta$ scale.

If both numbers belong to the $2\theta$ scale, the Bragg angle is $17.28^\circ$. Its cosine is larger, and the thickness is 184.9 nm. In the remaining case, with only the Bragg angle given as $2\theta$, the result is 92.4 nm. The four readings differ by far more than the rounding error, so the scale of each angle must be known before the formula is used.

## Variation 2: maxima instead of minima

*Someone measures the distance between the first two side maxima. Is the thickness found too large or too small?*

Let $u=N(x-2\pi)/2$. Near the peak, $\sin^2(x/2)\approx(u/N)^2$, and therefore

$$I\approx N^2\,\frac{\sin^2u}{u^2}.$$

The side maxima are the extrema of $\sin u/u$. Setting its derivative to zero gives $u\cos u=\sin u$, or $\tan u=u$.

The solutions lie just below $c_n=(n+\tfrac12)\pi$, with $n=1,2,\dots$ Put $u=c_n-\epsilon$. Then $\tan u=\cot\epsilon\approx1/\epsilon$, and this must equal $c_n-\epsilon\approx c_n$, so $\epsilon\approx1/c_n$. The distance between neighbouring maxima is

$$u_{n+1}-u_n\approx\pi+\frac1{c_n}-\frac1{c_{n+1}}>\pi,$$

whereas the minima are $\pi$ apart. The period read from maxima is too large, and the thickness is too small.

For the first pair, the relative excess of the period is approximately

$$\frac{1}{\pi^2}\left(\frac1{1.5}-\frac1{2.5}\right)=2.7\ \text{per cent}.$$

For the third and fourth maxima it is 0.64 per cent. The numerical sum for the 107.14 nm film gives 104.15 nm from the first pair and 106.45 nm from the later one, which is 2.8 and 0.65 per cent too low. For an isolated film, one should therefore use minima, or maxima several orders away from the main peak.

## Computed results

```
wavelength: 0.15406 nm
Bragg angle: 34.56 deg
fringe spacing in theta: 0.050 deg
fringe spacing in theta: 8.7266e-04 rad
cosine of Bragg angle: 0.82353
film thickness: 107.18 nm
thickness if spacing is 0.0505 deg: 106.1 nm
thickness if spacing is 0.0495 deg: 108.3 nm
Other readings of the data:
 only spacing on 2theta scale: 214.4 nm
 only Bragg angle given as 2theta: 92.4 nm
 both on 2theta scale: 184.9 nm
Sum over planes:
 plane distance: 0.13579 nm
 number of planes: 789
 thickness put in: 107.14 nm
 mean period of minima: 0.05002 deg
 thickness from minima: 107.14 nm
 width between central minima: 0.1000 deg
 from side maxima 1 and 2: 104.15 nm
 from side maxima 3 and 4: 106.45 nm
 double film, period in 2theta: 0.05002 deg
Neglected effects:
 rough GaAs lattice constant: 0.565 nm
 GaAs 004 Bragg angle from it: 33.0 deg
 electron density: 1419 per nm^3
 refraction delta: 1.51e-05
 peak shift, recursion: 0.00183 deg
 peak shift, formula: 0.00185 deg
 peak reflectivity, recursion: 0.0134
 peak reflectivity, formula: 0.0134
 thickness from recursion minima: 107.14 nm
 substrate mismatch chosen: 0.5 percent
 thickness with substrate wave: 107.16 nm
 relative wavelength spread chosen: 1.0e-04
 angular blur from it: 0.0039 deg
```
